# Why well-channelled ions lose less energy: stopping averaged over accessible area: a numerical check

```python
"""Reduced electronic stopping of axially channelled ions.

Result under test: the mean stopping of an ion with transverse energy E_perp is
    S_ch = (1/A) * integral over A of S(r) d2r,   A = {r : U(r) < E_perp},
    S(r) = sum over shells of integral T(b) rho_shell(r + b) d2b.
U: axis-averaged potential energy; rho: axis-averaged electron density;
T(b): energy given to one oscillator electron at impact parameter b.
Case: 2 MeV He along [100] in Si. Atomic units inside, eV and nm in print.
The rows form a square lattice of side a/sqrt(8), atoms spaced a in each row.
"""
from functools import lru_cache
from math import factorial
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.ndimage import map_coordinates
from scipy.special import gammainc, gammaincc, j0, k0, k1

pc = const.physical_constants
HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e9                 # nm
ION_MASS = pc["alpha particle-electron mass ratio"][0]
SI_MASS = 28.09 * const.atomic_mass / const.m_e

# inputs
energy_eV, a_nm, vib_nm = 2.0e6, 0.543, 0.0075
omega_L_eV, edge_K_eV = 250.0, 1840.0
E_main_eV, depth_nm = 10.0, 500.0
Z1, Z2 = 2, 14

a = a_nm / BOHR
vib = vib_nm / BOHR
energy = energy_eV / HARTREE
v = np.sqrt(2 * energy / ION_MASS)
N = 8 / a**3
side = a / np.sqrt(8)
electrons = (2, 8, 4)
zeta = (14 - 0.30, (14 - 7*0.35 - 2*0.85) / 2,
        (14 - 3*0.35 - 8*0.85 - 2*1.0) / 3)      # Slater screening rules
omega_V = np.sqrt(4 * np.pi * N * electrons[2])   # valence plasma frequency
omega_L = omega_L_eV / HARTREE
b_cut = np.exp(-np.euler_gamma) / v
kappa = 4 * np.pi * Z1**2 / v**2

# transverse grid and reciprocal lattice
n = 240
step = side / n
idx = np.rint(np.fft.fftfreq(n) * n).astype(int)
M = idx[:, None]**2 + idx[None, :]**2
G = 2 * np.pi / side * np.sqrt(M)
Gx = 2 * np.pi / side * idx[:, None] * np.ones((1, n))
Gy = Gx.T


def to_map(coefficients):
    return np.real(np.fft.ifft2(coefficients)) * n**2


def form_factor(shell, z):
    g = np.maximum(G, 1e-6)
    return ((2*z)**(2*shell + 1) * np.sin(2*shell*np.arctan(g / (2*z)))
            / (2*shell*g*(4*z*z + g*g)**shell))


def lattice(u, valence_scale=1.0):
    """Potential map, its Fourier coefficients, and shell form factors."""
    debye = np.exp(-(G*u)**2 / 2)
    exps = (zeta[0], zeta[1], zeta[2] * valence_scale)
    F = [ne * form_factor(s + 1, z) * debye
         for s, (ne, z) in enumerate(zip(electrons, exps))]
    cU = 4*np.pi*Z1*N*(Z2*debye - sum(F)) / np.where(M == 0, 1, G**2)
    cU[0, 0] = 0
    U = to_map(cU)
    return U - U.min(), cU, F


def transfer(b, omega):
    xi = omega * b / v
    return 2*Z1**2 / v**2 * (omega/v)**2 * (k0(xi)**2 + k1(xi)**2)


def kernel_total(omega):
    xi = omega * b_cut / v
    return kappa * xi * k0(xi) * k1(xi)


@lru_cache(maxsize=None)
def kernel(omega):
    """2D Fourier transform of T(b); thermal factors kill G above 50."""
    b = np.linspace(b_cut, 8*v/omega, 20001)
    weight = 2 * np.pi * b * transfer(b, omega)
    table = np.zeros(M.max() + 1)
    for m in np.unique(M):
        g = 2 * np.pi / side * np.sqrt(m)
        if g > 50:
            break
        table[m] = simpson(weight * j0(g*b), x=b)
    return table


def stopping(F, w_L=omega_L, contact=0.0, local=False):
    """L and valence stopping maps; contact adds a purely local term."""
    maps = []
    for f, w in ((F[1], w_L), (F[2], omega_V)):
        table = kernel(w)
        k = table[0] if local else table[M]
        maps.append(to_map(N * f * (k + contact)))
    return maps


E_main = E_main_eV / HARTREE
U, cU, F = lattice(vib)
S_L, S_V = stopping(F)
S = S_L + S_V
S_R = S.mean()
rho = to_map(N * sum(F))
inside = U < E_main


def mean_ratio(valence_scale=1.0, **options):
    U_, _, F_ = lattice(vib, valence_scale)
    S_ = sum(stopping(F_, **options))
    return S_[U_ < E_main].mean() / S_.mean()


ratio = S[inside].mean() / S_R
rho_ratio = rho[inside].mean() / rho.mean()
local_ratio = mean_ratio(local=True)

# test: energy transfer against the driven oscillator integrated in time
b_test = 0.5
t_end = 100 * b_test / v


def oscillator(t, y):
    r3 = (b_test**2 + (v*t)**2)**1.5
    return [y[2], y[3], -omega_L**2*y[0] + Z1*b_test/r3,
            -omega_L**2*y[1] + Z1*v*t/r3]


end = solve_ivp(oscillator, (-t_end, t_end), [0, 0, 0, 0], method="DOP853",
                rtol=1e-9, atol=1e-12, max_step=0.05).y[:, -1]
T_ode = 0.5*(end[2]**2 + end[3]**2 + omega_L**2*(end[0]**2 + end[1]**2))
T_formula = transfer(b_test, omega_L)
assert abs(T_ode / T_formula - 1) < 5e-3

# test: integral of the transfer against the closed form
for w in (omega_L, omega_V):
    assert abs(kernel(w)[0] / kernel_total(w) - 1) < 1e-4

# test: Fourier density and potential against direct sums over atomic rows
# (a very small vibration amplitude keeps the Fourier series convergent)
U_cold, _, F_cold = lattice(0.02)
rho_cold = to_map(N * sum(F_cold))
z_line = np.linspace(-20, 20, 8001)


def row_sums(x, y):
    density = potential = 0.0
    for i in range(-6, 7):
        for j in range(-6, 7):
            r = np.sqrt((x - i*side)**2 + (y - j*side)**2 + z_line**2)
            d3, pot = 0.0, 0.0
            for s, (ne, z) in enumerate(zip(electrons, zeta)):
                q = s + 1
                d3 = d3 + (ne*(2*z)**(2*q + 1)*r**(2*q - 2)*np.exp(-2*z*r)
                           / (4*np.pi*factorial(2*q)))
                pot = pot + Z1*ne*(gammaincc(2*q + 1, 2*z*r)/r
                                   - z/q*gammaincc(2*q, 2*z*r))
            density += simpson(d3, x=z_line) / a
            potential += simpson(pot, x=z_line) / a
    return density, potential


half = n // 2
rho_c, U_c = row_sums(side/2, side/2)
rho_m, U_m = row_sums(side/2, 0.0)
assert abs(rho_cold[half, half] / rho_c - 1) < 3e-3
assert abs(rho_cold[half, 0] / rho_m - 1) < 3e-3
barrier_fourier = U_cold[half, 0] - U_cold[half, half]
assert abs(barrier_fourier / (U_m - U_c) - 1) < 1e-2

# test: Fourier stopping against a real-space polar convolution
ix = 80
phi = np.arange(512) * 2 * np.pi / 512
S_direct = 0.0
for f, w in ((F[1], omega_L), (F[2], omega_V)):
    lb = np.linspace(np.log(b_cut), np.log(8*v/w), 601)
    b = np.exp(lb)
    px = (ix*step + b[:, None]*np.cos(phi)) % side / step
    py = (b[:, None]*np.sin(phi)) % side / step
    ring = map_coordinates(to_map(N*f), [px, py], order=3,
                           mode="grid-wrap").mean(axis=1)
    S_direct += simpson(2*np.pi*b**2*transfer(b, w)*ring, x=lb)
assert abs(S_direct / S[ix, 0] - 1) < 5e-3

# test: transverse trajectories, scaled time tau = depth / sqrt(2 E)
rng = np.random.default_rng(7)
count = 1500
cells = np.argwhere(inside)
uniform = cells[rng.integers(len(cells), size=count)]
rim_cells = np.argwhere(inside & (U > 0.97*E_main))
rim = rim_cells[rng.integers(len(rim_cells), size=count)]
start = np.vstack([uniform, rim])
pos = start.T * step
U_start = U[start[:, 0], start[:, 1]]
speed = np.sqrt(2 * (E_main - U_start))
speed[count:] = 0.0                               # enter parallel to the axis
angle = rng.uniform(0, 2*np.pi, 2*count)
vel = speed * np.array([np.cos(angle), np.sin(angle)])
E_start = U_start + 0.5*speed**2
force_x, force_y = -to_map(1j*Gx*cU), -to_map(1j*Gy*cU)


def sample(field, p):
    return map_coordinates(field, (p % side)/step, order=1, mode="grid-wrap")


def force(p):
    return np.array([sample(force_x, p), sample(force_y, p)])


dt = 0.04
depth_step = dt * np.sqrt(2*energy) * BOHR
steps = int(2000 / depth_step)
acc = force(pos)
record = []
for i in range(steps):
    if i % 5 == 0:
        u_now, s_now = sample(U, pos), sample(S, pos) / S_R
        record.append((i*depth_step, u_now[:count].mean(),
                       u_now[count:].mean(), s_now[:count].mean(),
                       s_now[count:].mean()))
    vel = vel + 0.5*dt*acc
    pos = pos + dt*vel
    acc = force(pos)
    vel = vel + 0.5*dt*acc
record = np.array(record)
E_drift = np.abs(0.5*(vel**2).sum(axis=0) + sample(U, pos) - E_start).max()
assert E_drift < 0.01 * E_main
late = record[record[:, 0] > 1000].mean(axis=0)
early = record[record[:, 0] < depth_nm].mean(axis=0)
U_area = U[inside].mean()
assert abs(late[1] - U_area) * HARTREE < 0.35     # sampling noise of 1500 ions
assert abs(late[3] - ratio) < 0.004
assert abs(late[2] - U_area) < 0.5 * abs(record[0, 2] - U_area)

# tests of the causal statement
assert rho_ratio < ratio < 1
assert S_L[inside].mean() / S_L.mean() < 0.5 * S_V[inside].mean() / S_V.mean()

# sizes of some neglected effects; the motion of the L electrons is not
# estimated here, though it raises the ratio to roughly 0.7
y = Z1 / v
orders = np.arange(1, 20001)
bloch = -y**2 * np.sum(1 / (orders * (orders**2 + y**2)))
ratio_bloch = mean_ratio(contact=kappa*bloch)
reduced = ION_MASS * SI_MASS / (ION_MASS + SI_MASS)
screen = 0.885 * Z2**(-1/3)
S_nuclear = (4*np.pi*Z1**2*Z2**2*N / (SI_MASS*v**2)
             * np.log(screen * reduced * v**2 / (Z1*Z2)))
S_K = N * electrons[0] * kernel_total(edge_K_eV / HARTREE)
charge = 1 - np.exp(-v / Z1**(2/3))

to_eV_nm = HARTREE / BOHR
print(f"ion energy {energy_eV/1e6:.1f} MeV; lattice constant {a_nm:.3f} nm")
print(f"vibration amplitude per direction {vib_nm:.4f} nm")
print(f"L excitation {omega_L_eV:.0f} eV; K edge {edge_K_eV:.0f} eV (rough)")
print(f"Slater exponents K, L, valence {zeta[0]:.3f} {zeta[1]:.3f}"
      f" {zeta[2]:.3f} 1/bohr")
print(f"ion speed {v:.3f} atomic units")
print(f"2 m v^2 {2*v**2*HARTREE:.0f} eV")
print(f"valence plasma energy {omega_V*HARTREE:.2f} eV")
print(f"row lattice side {side*BOHR:.4f} nm; cell {side**2*BOHR**2:.5f} nm^2")
print(f"short cutoff b_c {b_cut*BOHR:.5f} nm")
print(f"range v/omega: L {v/omega_L*BOHR:.4f} nm,"
      f" valence {v/omega_V*BOHR:.4f} nm")
for name, w in (("L", omega_L), ("valence", omega_V)):
    print(f"stopping number per {name} electron {kernel_total(w)/kappa:.3f};"
          f" Bethe log {np.log(2*v*v/w):.3f}")
print(f"transfer at b={b_test*BOHR:.4f} nm, L: time integration"
      f" {T_ode*HARTREE:.4f} eV, formula {T_formula*HARTREE:.4f} eV")
print(f"barrier, static rows: direct {(U_m-U_c)*HARTREE:.3f} eV,"
      f" Fourier {barrier_fourier*HARTREE:.3f} eV")
print(f"barrier between channels, thermal {U[half, 0]*HARTREE:.3f} eV")
print(f"stopping {ix*step*BOHR:.4f} nm from row: direct"
      f" {S_direct*to_eV_nm:.2f}, Fourier {S[ix, 0]*to_eV_nm:.2f} eV/nm")
print(f"mean electron density {rho.mean()/BOHR**3:.1f} per nm^3")
for name, p in (("centre", (half, half)), ("midpoint", (half, 0)),
                ("row", (0, 0))):
    print(f"{name}: density/mean {rho[p]/rho.mean():.3f},"
          f" S/S_R {S[p]/S_R:.3f}")
print("E_perp eV | angle at centre deg | area share | density | S/S_R")
for e in (1, 3, 10, 30, 100):
    m = U < e / HARTREE
    print(f"{e:4d} | {np.degrees(np.sqrt(e/energy_eV)):.3f} | {m.mean():.3f}"
          f" | {rho[m].mean()/rho.mean():.3f} | {S[m].mean()/S_R:.3f}")
print(f"random stopping {S_R*to_eV_nm:.1f} eV/nm: L"
      f" {S_L.mean()*to_eV_nm:.1f}, valence {S_V.mean()*to_eV_nm:.1f}")
print(f"channelled, {E_main_eV:.0f} eV: {ratio*S_R*to_eV_nm:.1f} eV/nm: L"
      f" {S_L[inside].mean()*to_eV_nm:.1f},"
      f" valence {S_V[inside].mean()*to_eV_nm:.1f}")
print(f"valence share: of electrons {electrons[2]/Z2:.3f},"
      f" of random stopping {S_V.mean()/S_R:.3f}")
print(f"ratio estimates: density {rho_ratio:.3f}, local by shell"
      f" {local_ratio:.3f}, non-local {ratio:.3f}")
print(f"loss over {depth_nm:.0f} nm: random {S_R*to_eV_nm*depth_nm/1e3:.1f}"
      f" keV, channelled {ratio*S_R*to_eV_nm*depth_nm/1e3:.1f} keV")
print(f"random loss / ion energy {S_R*to_eV_nm*depth_nm/energy_eV:.4f}")
print(f"mean U: area {U_area*HARTREE:.3f} eV, uniform ions at 1-2 um"
      f" {late[1]*HARTREE:.3f} eV")
print(f"parallel entry, mean U: surface {record[0, 2]*HARTREE:.3f} eV,"
      f" 1-2 um {late[2]*HARTREE:.3f} eV")
print(f"parallel entry, S/S_R: surface {record[0, 4]:.4f},"
      f" 0-{depth_nm:.0f} nm {early[4]:.4f}, 1-2 um {late[4]:.4f}")
print(f"uniform ions, S/S_R at 1-2 um {late[3]:.4f}; area mean {ratio:.4f}")
print(f"Bloch term in stopping number {bloch:.3f}; ratio {ratio_bloch:.3f}")
print(f"nuclear / electronic random stopping {S_nuclear/S_R:.5f}")
print(f"K-shell / random stopping {S_K/S_R:.5f}")
print(f"charge fraction (too low for He) {charge:.3f}; ratio if only random ions"
      f" are screened {ratio/charge**2:.3f}")
print(f"ratio for L excitation 200, 300 eV:"
      f" {mean_ratio(w_L=200/HARTREE):.3f}, {mean_ratio(w_L=300/HARTREE):.3f}")
print(f"ratio for valence exponent -10%, +10%:"
      f" {mean_ratio(0.9):.3f}, {mean_ratio(1.1):.3f}")
print("tests ok")
```

Output:

```
ion energy 2.0 MeV; lattice constant 0.543 nm
vibration amplitude per direction 0.0075 nm
L excitation 250 eV; K edge 1840 eV (rough)
Slater exponents K, L, valence 13.700 4.925 1.383 1/bohr
ion speed 4.489 atomic units
2 m v^2 1097 eV
valence plasma energy 16.60 eV
row lattice side 0.1920 nm; cell 0.03686 nm^2
short cutoff b_c 0.00662 nm
range v/omega: L 0.0259 nm, valence 0.3894 nm
stopping number per L electron 1.420; Bethe log 1.479
stopping number per valence electron 4.188; Bethe log 4.191
transfer at b=0.0265 nm, L: time integration 22.6570 eV, formula 22.6562 eV
barrier, static rows: direct 7.111 eV, Fourier 7.112 eV
barrier between channels, thermal 7.140 eV
stopping 0.0640 nm from row: direct 190.72, Fourier 190.72 eV/nm
mean electron density 699.5 per nm^3
centre: density/mean 0.274, S/S_R 0.593
midpoint: density/mean 0.313, S/S_R 0.626
row: density/mean 22.110, S/S_R 5.216
E_perp eV | angle at centre deg | area share | density | S/S_R
   1 | 0.041 | 0.049 | 0.278 | 0.595
   3 | 0.070 | 0.147 | 0.283 | 0.600
  10 | 0.128 | 0.553 | 0.298 | 0.618
  30 | 0.222 | 0.860 | 0.354 | 0.705
 100 | 0.405 | 0.980 | 0.728 | 0.926
random stopping 267.0 eV/nm: L 107.9, valence 159.1
channelled, 10 eV: 165.0 eV/nm: L 3.6, valence 161.4
valence share: of electrons 0.286, of random stopping 0.596
ratio estimates: density 0.298, local by shell 0.619, non-local 0.618
loss over 500 nm: random 133.5 keV, channelled 82.5 keV
random loss / ion energy 0.0667
mean U: area 5.139 eV, uniform ions at 1-2 um 5.133 eV
parallel entry, mean U: surface 9.844 eV, 1-2 um 5.030 eV
parallel entry, S/S_R: surface 0.6530, 0-500 nm 0.6178, 1-2 um 0.6179
uniform ions, S/S_R at 1-2 um 0.6179; area mean 0.6179
Bloch term in stopping number -0.204; ratio 0.644
nuclear / electronic random stopping 0.00101
K-shell / random stopping 0.00287
charge fraction (too low for He) 0.941; ratio if only random ions are screened 0.698
ratio for L excitation 200, 300 eV: 0.592, 0.646
ratio for valence exponent -10%, +10%: 0.621, 0.612
tests ok
```
